# Hybridisation and localisation of a Pb-centre orbital from silicon-29 hyperfine splittings: a numerical check

```python
"""
Result under test: for an axial silicon-29 hyperfine tensor of a dangling orbital,
    a = (A_par + 2 A_perp)/3,   b = (A_par - A_perp)/3,
    w_s = a/A_s,  w_p = b/B_p,  eta = w_s + w_p,  f = w_s/eta.
A_par, A_perp : splittings with the field along / across the orbital axis
A_s : contact splitting of one full atomic 3s electron
B_p : dipolar parameter b of one full atomic 3p electron
w_s, w_p : s and p weights on the central atom; eta : localisation
f : s fraction of the normalised central hybrid
Field units (mT) mean energy divided by g * Bohr magneton.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def analyse(A_par, A_perp, A_s, B_p):
    a = (A_par + 2 * A_perp) / 3
    b = (A_par - A_perp) / 3
    w_s, w_p = a / A_s, b / B_p
    eta = w_s + w_p
    return a, b, w_s, w_p, eta, w_s / eta


# ---- Rough supplied data --------------------------------------------------
A_par, A_perp = 16.0, 9.0          # mT
A_s, B_p = 160.0, 4.1              # mT
g_nuc = -1.1                       # rough nuclear g factor of silicon-29
bond_nm = 0.235                    # rough Si-Si bond length
freq_GHz = 9.5                     # rough microwave frequency
delta_g = 0.006                    # rough g shift across the axis
a, b, w_s, w_p, eta, f = analyse(A_par, A_perp, A_s, B_p)

bohr = const.physical_constants["Bohr radius"][0]
mu_B = const.physical_constants["Bohr magneton"][0]
mu_N = const.physical_constants["nuclear magneton"][0]
g_e = abs(const.physical_constants["electron g factor"][0])
R_bond = bond_nm * 1e-9 / bohr     # bond length in bohr

# ---- Quadrature of the field of a smeared nuclear dipole ------------------
# Vector potential: m x r / (r^2 + smear^2)^(3/2); the field is its curl.
smear = 1e-5
t = np.linspace(np.log(1e-8), np.log(80.0), 640)
r = np.exp(t)[:, None, None]
u, wu = np.polynomial.legendre.leggauss(64)
phi = 2 * np.pi * np.arange(8) / 8
cos_t = u[None, :, None]
x = r * np.sqrt(1 - cos_t**2) * np.cos(phi)[None, None, :]
z = r * cos_t * np.ones((1, 1, 8))
volume = r**3 * (t[1] - t[0]) * wu[None, :, None] * (2 * np.pi / 8)
s2 = r**2 + smear**2
field_par = 2 * s2**-1.5 - 3 * s2**-2.5 * (r**2 - z**2)
field_perp = 2 * s2**-1.5 - 3 * s2**-2.5 * (r**2 - x**2)


def mean_fields(density):
    return (np.sum(volume * density * field_par),
            np.sum(volume * density * field_perp))


# Model orbitals: s = (1 - r/2) exp(-r), p = z exp(-r), normalised numerically.
s_orb = (1 - r / 2) * np.exp(-r) * np.ones_like(z)
p_orb = z * np.exp(-r)
s_orb = s_orb / np.sqrt(np.sum(volume * s_orb**2))
p_orb = p_orb / np.sqrt(np.sum(volume * p_orb**2))
s_at_nucleus = 4 / np.pi           # closed form of |s(0)|^2
p_inverse_cube = 1 / 3             # closed form of <r^-3>
ref_s = 8 * np.pi / 3 * s_at_nucleus
ref_p = 2 / 5 * p_inverse_cube
recovery_error = 0.0
for eta_in, f_in in ((0.70, 0.20), (0.55, 0.05), (0.90, 0.25)):
    hybrid = np.sqrt(f_in) * s_orb + np.sqrt(1 - f_in) * p_orb
    num_par, num_perp = mean_fields(eta_in * hybrid**2)
    contact = eta_in * f_in * ref_s
    dipolar = eta_in * (1 - f_in) * ref_p
    assert abs(num_par - (contact + 2 * dipolar)) < 1e-3
    assert abs(num_perp - (contact - dipolar)) < 1e-3
    found = analyse(num_par, num_perp, ref_s, ref_p)
    error = max(abs(found[4] - eta_in), abs(found[5] - f_in))
    recovery_error = max(recovery_error, error)
assert recovery_error < 1e-3
pure_s = mean_fields(s_orb**2)
pure_p = mean_fields(p_orb**2)
assert abs(pure_s[0] - pure_s[1]) < 1e-6          # s has no dipolar part
assert abs(pure_p[0] + 2 * pure_p[1]) < 1e-6      # p has no contact part

# A displaced spherical cloud acts as a point dipole at the central nucleus.
distance2 = r**2 + R_bond**2 - 2 * R_bond * z
cloud = np.pi**-1.5 * np.exp(-distance2)
cloud_par, cloud_perp = mean_fields(cloud)
assert abs(cloud_par * R_bond**3 / 2 - 1) < 1e-4
assert abs(cloud_perp * R_bond**3 + 1) < 1e-4

# ---- Line splitting by diagonalising the spin Hamiltonian -----------------
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]], complex) / 2
sz = np.array([[1, 0], [0, -1]], complex) / 2
one = np.eye(2)
B_mw = const.h * freq_GHz * 1e9 / (g_e * mu_B) * 1e3   # mT


def line_positions(A_field, A_t1, A_t2):
    coupling = (A_field * np.kron(sz, sz) + A_t1 * np.kron(sx, sx)
                + A_t2 * np.kron(sy, sy))
    nuclear = g_nuc * mu_N / (g_e * mu_B)
    drive = np.kron(sx, one)

    def mismatch(B, lower):
        H = B * np.kron(sz, one) - nuclear * B * np.kron(one, sz) + coupling
        E, V = np.linalg.eigh(H)
        strength = abs(V.conj().T @ drive @ V)
        upper = 2 + int(np.argmax(strength[2:, lower]))
        return E[upper] - E[lower] - B_mw

    return [brentq(mismatch, 250, 450, args=(k,)) for k in (0, 1)]


# Both couplings are negative because the nuclear moment is negative.
lines_par = line_positions(-A_par, -A_perp, -A_perp)
lines_perp = line_positions(-A_perp, -A_par, -A_perp)
split_par = abs(lines_par[0] - lines_par[1])
split_perp = abs(lines_perp[0] - lines_perp[1])
assert abs(split_par - A_par) < 0.05
assert abs(split_perp - A_perp) < 0.05
shift_par = np.mean(lines_par) - B_mw
shift_perp = np.mean(lines_perp) - B_mw

# ---- Opposite relative sign is unphysical ---------------------------------
wrong = analyse(A_par, -A_perp, A_s, B_p)
assert wrong[3] > 1 and wrong[2] < 0
assert 0 < eta < 1 and 0 < f < 1

# ---- Atomic references as orbital properties ------------------------------
nuclear_unit = const.mu_0 / (4 * np.pi) * abs(g_nuc) * mu_N / bohr**3 * 1e3
density_3s = A_s / (8 * np.pi / 3 * nuclear_unit)
inverse_cube_3p = B_p / (2 / 5 * nuclear_unit)

# ---- Sizes of neglected effects -------------------------------------------
# Remaining spin shared by three tetrahedral back-bonded neighbours.
cos_back = -1 / 3
b_neighbours = ((1 - eta) * nuclear_unit / R_bond**3
                * (3 * cos_back**2 - 1) / 2)
orbital_term = delta_g * 2.5 * b
b_orbital = orbital_term / 3
assert abs(b_neighbours) < 0.02 * b and b_orbital < 0.02 * b

corners = []
for signs in itertools.product((-1, 1), repeat=4):
    corners.append(analyse(A_par + 0.5 * signs[0], A_perp + 0.5 * signs[1],
                           A_s + 5 * signs[2], B_p + 0.05 * signs[3]))
eta_range = [c[4] for c in corners]
f_range = [c[5] for c in corners]
ps_range = [c[3] / c[2] for c in corners]
assert min(ps_range) > 3           # more p-like than an sp3 hybrid throughout

core_trial = 1.0                   # mT per full p electron, trial value
core = [(a + sign * core_trial * w_p) / A_s for sign in (-1, 1)]
low_p = analyse(A_par, A_perp, A_s, 0.8 * B_p)

sp3_a, sp3_b = A_s / 4, 3 * B_p / 4

# ---- Output ---------------------------------------------------------------
print(f"Input A_par: {A_par:.1f} mT")
print(f"Input A_perp: {A_perp:.1f} mT")
print(f"Input atomic 3s reference A_s: {A_s:.0f} mT")
print(f"Input atomic 3p reference B_p: {B_p:.1f} mT")
print(f"Isotropic part a: {a:.3f} mT")
print(f"Dipolar part b: {b:.3f} mT")
print(f"s weight w_s: {w_s:.4f}")
print(f"p weight w_p: {w_p:.4f}")
print(f"s-to-p ratio w_s/w_p: {w_s / w_p:.4f}")
print(f"p-to-s ratio w_p/w_s: {w_p / w_s:.2f}")
print(f"s fraction of hybrid f: {100 * f:.1f} %")
print(f"p fraction of hybrid 1-f: {100 * (1 - f):.1f} %")
print(f"Localisation eta: {100 * eta:.1f} %")
print(f"Share of a in A_par: {100 * a / A_par:.1f} %")
print(f"Full sp3 hybrid, A_par: {sp3_a + 2 * sp3_b:.2f} mT")
print(f"Full sp3 hybrid, A_perp: {sp3_a - sp3_b:.2f} mT")
print(f"Opposite signs, a: {wrong[0]:.3f} mT")
print(f"Opposite signs, b: {wrong[1]:.3f} mT")
print(f"Opposite signs, w_s: {wrong[2]:.4f}")
print(f"Opposite signs, w_p: {wrong[3]:.3f}")
print(f"Input nuclear g factor: {g_nuc:.1f}")
print(f"3s density at nucleus from A_s: {density_3s:.2f} bohr^-3")
print(f"3p <r^-3> from B_p: {inverse_cube_3p:.2f} bohr^-3")
print(f"Quadrature test, largest error in eta or f: {recovery_error:.1e}")
print(f"Input microwave frequency: {freq_GHz:.1f} GHz")
print(f"Line centre without hyperfine coupling: {B_mw:.1f} mT")
print(f"Diagonalised splitting, parallel: {split_par:.3f} mT")
print(f"Diagonalised splitting, perpendicular: {split_perp:.3f} mT")
print(f"Common line shift, parallel: {shift_par:.3f} mT")
print(f"Common line shift, perpendicular: {shift_perp:.3f} mT")
print(f"Input bond length: {bond_nm:.3f} nm")
print(f"Neighbour-spin part of b: {b_neighbours:.4f} mT")
print(f"Input g shift: {delta_g:.3f}")
print(f"Orbital hyperfine term in A_perp: {orbital_term:.3f} mT")
print(f"Orbital term, size of change in b: {b_orbital:.4f} mT")
print("Rounding half-widths: 0.5, 0.5, 5, 0.05 mT (input order)")
print(f"Rounding, eta: {100*min(eta_range):.0f} to {100*max(eta_range):.0f} %")
print(f"Rounding, f: {100*min(f_range):.1f} to {100*max(f_range):.1f} %")
print(f"Rounding, p-to-s: {min(ps_range):.1f} to {max(ps_range):.1f}")
print(f"Trial core polarisation: {core_trial:.1f} mT per p electron")
print(f"Trial core polarisation, w_s: {core[0]:.4f} to {core[1]:.4f}")
print(f"Trial B_p lowered 20 %, eta: {100 * low_p[4]:.1f} %")
print(f"Trial B_p lowered 20 %, f: {100 * low_p[5]:.1f} %")
print("PASS")
```

It prints:

```
Input A_par: 16.0 mT
Input A_perp: 9.0 mT
Input atomic 3s reference A_s: 160 mT
Input atomic 3p reference B_p: 4.1 mT
Isotropic part a: 11.333 mT
Dipolar part b: 2.333 mT
s weight w_s: 0.0708
p weight w_p: 0.5691
s-to-p ratio w_s/w_p: 0.1245
p-to-s ratio w_p/w_s: 8.03
s fraction of hybrid f: 11.1 %
p fraction of hybrid 1-f: 88.9 %
Localisation eta: 64.0 %
Share of a in A_par: 70.8 %
Full sp3 hybrid, A_par: 46.15 mT
Full sp3 hybrid, A_perp: 36.92 mT
Opposite signs, a: -0.667 mT
Opposite signs, b: 8.333 mT
Opposite signs, w_s: -0.0042
Opposite signs, w_p: 2.033
Input nuclear g factor: -1.1
3s density at nucleus from A_s: 5.09 bohr^-3
3p <r^-3> from B_p: 2.73 bohr^-3
Quadrature test, largest error in eta or f: 1.4e-05
Input microwave frequency: 9.5 GHz
Line centre without hyperfine coupling: 339.0 mT
Diagonalised splitting, parallel: 16.003 mT
Diagonalised splitting, perpendicular: 9.003 mT
Common line shift, parallel: -0.060 mT
Common line shift, perpendicular: -0.124 mT
Input bond length: 0.235 nm
Neighbour-spin part of b: -0.0051 mT
Input g shift: 0.006
Orbital hyperfine term in A_perp: 0.035 mT
Orbital term, size of change in b: 0.0117 mT
Rounding half-widths: 0.5, 0.5, 5, 0.05 mT (input order)
Rounding, eta: 55 to 73 %
Rounding, f: 9.3 to 13.3 %
Rounding, p-to-s: 6.5 to 9.7
Trial core polarisation: 1.0 mT per p electron
Trial core polarisation, w_s: 0.0673 to 0.0744
Trial B_p lowered 20 %, eta: 78.2 %
Trial B_p lowered 20 %, f: 9.1 %
PASS
```
